\section*{Gate and drain control coefficients of a ballistic transistor from subthreshold data}

\section{Problem}

An n-channel ballistic transistor has its source grounded. At 300 K, well below threshold, its current per width $J$ grows tenfold for every 75 mV of gate voltage. At fixed current, the required gate voltage falls by 80 mV for each volt added to the drain. The two data are the subthreshold swing and the drain-induced barrier lowering (DIBL),
\begin{equation}
S=\left.\frac{\partial V_G}{\partial\log_{10}J}\right|_{V_D},\qquad
D=-\left.\frac{\partial V_G}{\partial V_D}\right|_{J}.
\label{eq:def}
\end{equation}
Both are taken at drain biases much larger than $kT$. Find the fractions $\alpha_G$ and $\alpha_D$ of the gate and drain voltages that reach the top of the source--drain barrier, and state what the data leave undetermined.

The algebra uses atomic units, $e=\hbar=m_e=1$, so a voltage and the energy it gives an electron have the same value. Numbers are in device units. To judge the assumptions I take a single-gate InP transistor with rough typical parameters: effective mass $m=0.08$, gap 1.34 eV, gate length $L=20$ nm, body thickness $t_s=5$ nm, relative body permittivity 12.5, and a gate insulator equivalent to $t_{ox}=1$ nm of oxide with relative permittivity 3.9. The high drain bias is 0.7 V.

\section{First estimate by scaling}

Geometry alone gives a rough answer. Take an undoped body so thin that its potential $\phi(x)$ is uniform across it, and let no field leave its back face. Gauss's law for a slice of the body, with mobile charge neglected, reads
\begin{equation}
\epsilon_s t_s\phi''+\frac{\epsilon_{ox}}{t_{ox}}(\phi_G-\phi)=0
\;\Rightarrow\;
\phi''=\frac{\phi-\phi_G}{\lambda^2},\quad
\lambda^2=\frac{\epsilon_s t_s t_{ox}}{\epsilon_{ox}},
\label{eq:scale}
\end{equation}
where $\phi_G$ is the potential the gate would impose on a very long channel. Here $\lambda=\sqrt{12.5\times5\times1/3.9}=4.0$ nm.

A potential change at either end decays into the channel as $e^{-x/\lambda}$. If the barrier top sits near the middle, source and drain each retain a fraction $e^{-L/2\lambda}=e^{-2.5}\approx0.08$ there. The gate supplies the rest:
\[
\alpha_D\sim0.08,\qquad \alpha_G\sim1-2(0.08)=0.84 .
\]
This estimate uses neither datum. It also stretches the assumption of a uniform body, which requires $\epsilon_{ox}t_s/(\epsilon_st_{ox})\ll1$; here the ratio is 1.56. If the potential may vary across the body, its slowest-decaying part obeys
\[
\frac{t_s}{\lambda}\tan\frac{t_s}{\lambda}=\frac{\epsilon_{ox}t_s}{\epsilon_st_{ox}},
\]
which gives $\lambda=5.0$ nm. The same argument then yields $\alpha_D\sim e^{-2}\approx0.14$ and $\alpha_G\sim0.73$. The distance between the two estimates shows how roughly such scaling fixes the coefficients.

\section{Solution from the measured data}

\subsection{The barrier top as a capacitor node}

Let the barrier top have potential $\phi$, capacitance $C_i$ per area to terminal $i$, and $N$ mobile electrons per area. Its charge is $-N$, so
\begin{equation}
\sum_i C_i(\phi-V_i)=-N
\;\Rightarrow\;
\phi=\sum_i\alpha_iV_i-\frac{N}{C_\Sigma},\quad
\alpha_i=\frac{C_i}{C_\Sigma},\quad C_\Sigma=\sum_iC_i .
\end{equation}
The $\alpha_i$ sum to one, as they must: shifting every terminal together shifts $\phi$ equally. An electron has potential energy $-\phi$. With $V_S=0$, and with band offsets and work functions collected in a constant $E_0$,
\begin{equation}
E=E_0-\alpha_GV_G-\alpha_DV_D+\frac{N}{C_\Sigma},
\label{eq:top}
\end{equation}
where $E$ is the barrier top measured from the source Fermi level. The model takes the $\alpha_i$ as constants.

\subsection{The current}

Without scattering, states at the barrier top with $k_x>0$ are filled from the source and those with $k_x<0$ from the drain, whose Fermi level is $-V_D$. For one subband with isotropic mass and two spins,
\begin{equation}
J=\frac{2}{(2\pi)^2}\int_0^\infty\!dk_x\int_{-\infty}^{\infty}\!dk_y\,
\frac{k_x}{m}\,(f_S-f_D).
\end{equation}
If $E\gg kT$, the occupations are Boltzmann factors,
\[
f_S=e^{-E/kT}e^{-(k_x^2+k_y^2)/2mkT},\qquad f_D=e^{-V_D/kT}f_S .
\]
The two integrals are
\begin{equation}
\int_0^\infty\frac{k_x}{m}e^{-k_x^2/2mkT}dk_x=kT,\qquad
\int_{-\infty}^{\infty}e^{-k_y^2/2mkT}dk_y=\sqrt{2\pi mkT}.
\end{equation}
Multiplying them by $2/(2\pi)^2=1/2\pi^2$ gives
\begin{equation}
J=J_0e^{-E/kT}\left(1-e^{-V_D/kT}\right),\qquad
J_0=\frac{m^{1/2}(kT)^{3/2}}{\sqrt2\,\pi^{3/2}} .
\label{eq:J}
\end{equation}

\subsection{Inverting the data}

In deep subthreshold $N/C_\Sigma$ can be dropped. At fixed $V_D$, equations \eqref{eq:top} and \eqref{eq:J} then give
\begin{equation}
\frac{\partial\ln J}{\partial V_G}=-\frac1{kT}\frac{\partial E}{\partial V_G}=\frac{\alpha_G}{kT}.
\end{equation}
Since $\log_{10}J=\ln J/\ln10$, the swing is $S=\ln10\,kT/\alpha_G$. For $V_D\gg kT$ the bracket in \eqref{eq:J} is one, so fixed current means fixed $E$:
\begin{equation}
0=dE=-\alpha_G\,dV_G-\alpha_D\,dV_D
\;\Rightarrow\; D=\frac{\alpha_D}{\alpha_G}.
\label{eq:dibl}
\end{equation}
Therefore
\begin{equation}
\boxed{\alpha_G=\frac{\ln10\,kT}{S},\qquad \alpha_D=\alpha_GD.}
\label{eq:answer}
\end{equation}
The factor $\alpha_G$ in the second result appears because $D$ is a shift of gate voltage, while $\alpha_D$ is a shift of the barrier. The gate needs more than 1 mV to undo 1 mV of barrier lowering.

At 300 K, $kT=0.02585$ eV and $\ln10\,kT$ corresponds to 59.53 mV per decade. Thus
\begin{equation}
\alpha_G=\frac{59.53}{75}=0.794,\qquad
\alpha_D=0.794\times0.080=0.0635 .
\end{equation}
The remainder is $1-\alpha_G-\alpha_D=0.143$. It belongs to the source and to any other node coupled to the barrier, and two data cannot divide it. To first order, the relative error of $\alpha_G$ is minus that of $S$, and that of $\alpha_D$ is the relative error of $D$ minus that of $S$. An error of 5 mV/V in $D$ alone moves $\alpha_D$ by about 6\%.

\subsection{A second case: one low drain bias}

DIBL may instead be taken between a low drain bias $V_1$ and a high one $V_2$. The bracket in \eqref{eq:J} then changes. Equal currents require
\begin{equation}
E_2-E_1=kT\Lambda,\qquad
\Lambda=\ln\frac{1-e^{-V_2/kT}}{1-e^{-V_1/kT}} .
\end{equation}
With $D=(V_{G1}-V_{G2})/(V_2-V_1)$, equation \eqref{eq:top} without charging gives
\[
E_2-E_1=(\alpha_GD-\alpha_D)(V_2-V_1).
\]
Equating the two expressions,
\begin{equation}
\alpha_D=\alpha_GD-\frac{kT\Lambda}{V_2-V_1}.
\end{equation}
For $V_1=0.05$ V and $V_2=0.7$ V, $\Lambda=0.156$ and the correction is $0.02585\times0.156/0.65=0.0062$. The same 80 mV/V would then mean $\alpha_D=0.057$. Part of the threshold shift comes from the drain ceasing to send electrons back, which is not electrostatic control.

\subsection{Where the swing must be read}

At higher current, charging and Fermi statistics enter. Let $\eta=-E/kT$ and keep $V_D\gg kT$. With Fermi occupation, the $k_x$ integral becomes $kT\ln(1+e^{\eta-k_y^2/2mkT})$. For $\eta<0$ the logarithm can be expanded and integrated over $k_y$ term by term:
\begin{equation}
J=J_0\sum_{n=1}^{\infty}\frac{(-1)^{n+1}e^{n\eta}}{n^{3/2}}
=-J_0\,\mathrm{Li}_{3/2}(-e^\eta).
\end{equation}
Differentiating the series lowers the index by one, so $d\ln J/d\eta=\mathrm{Li}_{1/2}(-e^\eta)/\mathrm{Li}_{3/2}(-e^\eta)$.

The charge in the source-filled half of $k$-space is $N=(mkT/2\pi)\ln(1+e^\eta)$. Its quantum capacitance is
\[
C_q=-\frac{dN}{dE}=\frac{m}{2\pi}\frac{1}{1+e^{-\eta}} .
\]
Differentiating \eqref{eq:top} at fixed $V_D$ gives $dE=-\alpha_G\,dV_G-(C_q/C_\Sigma)\,dE$. Hence
\begin{equation}
S=\frac{\ln10\,kT}{\alpha_G}\left(1+\frac{C_q}{C_\Sigma}\right)
\frac{\mathrm{Li}_{3/2}(-e^\eta)}{\mathrm{Li}_{1/2}(-e^\eta)} .
\label{eq:fullS}
\end{equation}
As $\eta\to-\infty$, both correction factors tend to one.

In the InP example $J_0=132\,\mu$A/$\mu$m. A threshold current of $0.1\,\mu$A/$\mu$m puts the barrier top at $kT\ln(132/0.1)=0.186$ eV above the source Fermi level. If the mobile charge is placed at the insulator face, the total capacitance is the insulator capacitance divided by $\alpha_G$, or $4.35\,\mu$F/cm$^2$, and $C_q/C_\Sigma=4.7\times10^{-4}$. The ideal inversion is safe there as far as charging and degeneracy are concerned. At $10\,\mu$A/$\mu$m, equation \eqref{eq:fullS} gives 80.4 mV per decade. Using that value in \eqref{eq:answer} would return $\alpha_G=59.53/80.4=0.74$, too low by about 7\%. Electrons spread across the body as $\sin^2(\pi z/t_s)$, with $z$ the depth below the insulator, lie farther from the gate. To first order this adds a layer of body $0.40\,t_s$ thick in series with the insulator. Dividing the series capacitance by $\alpha_G$ as before lowers $C_\Sigma$ to about $2.7\,\mu$F/cm$^2$ and raises the swing at this current to about 82.6 mV per decade (placing the layer in series with $C_\Sigma$ itself gives $2.4\,\mu$F/cm$^2$ and 83.1); at threshold $C_q/C_\Sigma$ remains below $10^{-3}$.

DIBL is more robust. In saturation $J$ and $N$ both depend on $\eta$ alone, so fixed $J$ fixes $N$ as well as $E$. The charging term drops out of $dE$, and \eqref{eq:dibl} survives charging and degeneracy as long as the $\alpha_i$ are constant.

\section{Comparison of the two results}

The data give $(\alpha_G,\alpha_D)=(0.794,0.0635)$. The scaling estimate with $\lambda=5.0$ nm, $(0.73,0.14)$, is low in $\alpha_G$ and high in $\alpha_D$. The uniform-body estimate, $(0.84,0.08)$, is high in both. Placing the barrier top at the middle of the channel contributes to both excesses, as the full profile shows. Let $a=\phi_S-\phi_G$, $b=a+V_D$, $\ell=L/\lambda$ and $y=x/\lambda$. The solution of \eqref{eq:scale} with fixed ends is
\begin{equation}
\phi-\phi_G=\frac{a\sinh(\ell-y)+b\sinh y}{\sinh\ell}
=\frac{Pe^{y}+Qe^{-y}}{\sinh\ell},
\end{equation}
with $P=(b-ae^{-\ell})/2$ and $Q=(ae^{\ell}-b)/2$. When $Q>P>0$ and the minimum lies inside the channel, it is at $e^{2y}=Q/P$, where
\begin{equation}
\phi_{\min}-\phi_G=\frac{2\sqrt{PQ}}{\sinh\ell}\simeq2\sqrt{ab}\,e^{-\ell/2}.
\label{eq:min}
\end{equation}
The last form holds for $e^{\ell}\gg b/a$. Differentiating it with respect to the drain and source potentials at fixed $\phi_G$ gives
\begin{equation}
\alpha_D\simeq\sqrt{\frac ab}\,e^{-\ell/2},\qquad
\alpha_S\simeq\sqrt{\frac ba}\,e^{-\ell/2},\qquad
\alpha_G=1-\alpha_S-\alpha_D .
\end{equation}
At $V_D=0$, $a=b$ and the scaling estimate returns. A positive drain bias moves the barrier top toward the source. The drain then has less control and the source more; since $\sqrt{a/b}+\sqrt{b/a}\ge2$, the gate also loses control when $\ell$ is held fixed.

This also shows that constant coefficients are an approximation. For numbers, place the source Fermi level 0.10 eV above the source band edge, so that the threshold barrier is $0.186+0.100=0.286$ eV above that edge. Solving the full form of \eqref{eq:min} numerically for the $a$ and $\ell$ that give this barrier and $\alpha_G=0.794$ at $V_D=0.7$ V yields $\lambda=4.19$ nm, between the geometric values of 4.0 and 5.0 nm. This is a fitted length, not a check of the geometry. With $\lambda=5.0$ nm, the value that does not assume a uniform body, the same profile gives $\alpha_G=0.705$ and $\alpha_D=0.081$ at 0.7 V, a swing of about 84 mV per decade. A two-dimensional solution averaged over the $\sin^2$ electron distribution gives nearly the same, so for electrons spread across the body the stated geometry would not reach the given 75. With $\lambda$ and the barrier height held fixed, $\alpha_D$ falls from 0.085 at 0.05 V to 0.054 at 0.7 V, while $\alpha_G$ falls from 0.82 to 0.79.

The gate shift between these biases averages 81 mV/V, without the back-injection term found above. Its closeness to the given 80 mV/V is not a test of the model, since it depends on the assumed source Fermi level and on the chosen drain range. The local value at 0.7 V is lower, $0.0539/0.7937=0.068$, or 68 mV/V. The extracted $\alpha_D=0.0635$ is therefore best read as an average over the drain range of the measurement.

\section{What a real device changes}

Tunnelling through the barrier changes the extracted $\alpha_G$ even in deep subthreshold. I solved the one-dimensional effective-mass Schr\"odinger equation on a 0.1 nm grid for the fitted 0.7 V profile, with plane waves in both contacts, and weighted the transmission by $e^{-E_x/kT}$, where $E_x$ is the energy of motion along the channel. Half of the resulting current has $E_x$ below the barrier top. Shifting $\phi_G$ by $\pm2$ mV gives a swing of 77.9 mV per decade, against 75.0 when the mass is made a hundred times larger and tunnelling is suppressed. Fermi occupation of the source raises the first value to 78.1. With tunnelling this profile carries $0.16\,\mu$A/$\mu$m rather than 0.1; at $0.1\,\mu$A/$\mu$m the Boltzmann-weighted swing is 77.7.

The swing changes by only 4\%, although half the current tunnels. A factor multiplying $J$ alters the swing only through its variation with gate voltage, and here that variation is weak. A device that shows 75 mV per decade with this tunnelling needs, to first order, $\alpha_G\approx0.794\times77.9/75=0.82$. The matching change of $\alpha_D$ was not computed.

These numbers belong to a profile whose potential is held fixed at the channel ends, which puts a field of 2.6 MV/cm at the drain end, about five times the bulk breakdown field of InP. A source Fermi level 0.10 eV above the band edge corresponds to about $6.7\times10^{18}$ donors per cm$^3$ in the 5 nm body. Ending that field would take all the donors in some 27 nm of contact (22 nm if the doping is computed with the confined mass found below). Real contacts with this doping would therefore deplete, widen the barrier and change both the tunnelling share and the swing. The figures illustrate how tunnelling enters the extraction; they do not predict its size in an InP device.

Confinement moderates the effect. For a 5 nm infinite well with the non-parabolic dispersion $\varepsilon(1+\gamma\varepsilon)=k^2/2m$, $\gamma=(1-m)^2/E_g$, the in-plane mass at the first level is $m(1+2\gamma\varepsilon_1)=0.097$. The swing with this mass is about 77 mV per decade. The second level lies 0.39 eV higher, about $15kT$, which supports the use of one subband.

Interface traps are the other main uncertainty. If they follow the source Fermi level, a density $D_{it}$ per area and energy acts as a capacitance $D_{it}$ (in atomic units) from the barrier to the source. The whole remainder of 0.143 would correspond to $3.9\times10^{12}$ cm$^{-2}$eV$^{-1}$. Densities of roughly $10^{12}$ in the same unit are realistic for oxides on III--V semiconductors; at fixed $C_\Sigma$ they would account for about a quarter of the remainder. The 1 nm equivalent oxide is at the demanding end for such devices. Scattering leaves \eqref{eq:answer} intact if it multiplies $J$ by a factor independent of both voltages.

Direct band-to-band tunnelling has no energy window at the threshold current of this example. The margin computed next shrinks by about 60 meV for each decade by which the gate lowers the current, so with the bulk gap it would close some six decades further down. The highest valence edge, under the barrier top, lies $1.34-0.286-0.7=0.35$ eV below the drain conduction edge; confinement widens the gap of the 5 nm body, and the 0.17 eV first electron level of the infinite well alone raises the margin to about 0.52 eV, some nine decades. Tunnelling through gap states is not excluded by this argument. If $\alpha_G$ stays constant, operation at 358 K raises the ideal swing to $75\times358/300=89.5$ mV per decade. The coefficient must therefore be extracted with the temperature that the source electrons had when the swing was measured.
